# Spurious poles in state-to-state couplings from quadratic response

## Premises and conventions

**Basis.** Atomic units are used. A closed-shell molecule with fixed nuclei is described in a finite, real, orthonormal orbital basis that does not depend on the perturbation. Indices $i,j$ denote occupied orbitals, $a,b$ virtual orbitals and $p,q,r,s$ any orbitals. Perturbations are spin-free, real, symmetric one-electron matrices. The matrix $e_{pq}$ has a single unit entry, in row $p$ and column $q$.

**Dynamics.** The density matrix $\rho$ of one spin obeys

$$i\dot\rho=[F(\rho)+W(t),\rho],\qquad \rho^2=\rho, \tag{1}$$

where $W$ is the perturbation and $F$ is the Fock or Kohn–Sham matrix. The ground state is a real projector $O$ that commutes with $F_0=F(O)$, whose eigenvalues are $\varepsilon_p$. Around it,

$$F(O+\delta)=F_0+G(\delta)+\tfrac12G_2(\delta,\delta)+\dots$$

In time-dependent Hartree–Fock theory (TDHF), $G_2=0$ and, with integrals in chemists' notation,

$$G(M)_{pq}=\sum_{rs}\big[2(pq|rs)-(pr|sq)\big]M_{rs}. \tag{2}$$

In adiabatic time-dependent density functional theory (TDDFT), $G$ contains the exchange-correlation kernel and $G_2$ its density derivative, both independent of frequency. In either theory $G(M^{\mathsf T})=G(M)^{\mathsf T}$. Because $F$ is the derivative of an energy, $\operatorname{tr}[MG(N)]$ and $\operatorname{tr}[MG_2(N,N')]$ are symmetric in their arguments.

**Blocks.** The occupied–occupied and virtual–virtual blocks of a matrix form its *diagonal part*. The rest is its *off-diagonal part* $M^{\rm od}$, represented by the column $(X,Y)$ with $X_{ai}=M_{ai}$ and $Y_{ai}=M_{ia}$. The matrix $\eta=1-2O$ commutes with diagonal parts and anticommutes with off-diagonal parts, and $[M,O]=\eta M^{\rm od}$.

**Excited states.** The singlet excitations $Z_K=(X^K,Y^K)$, with $\omega_K>0$, solve

$$\Lambda Z_K=\omega_K\Delta Z_K,\qquad Z_K^{\mathsf T}\Delta Z_K=1,\qquad \Lambda=\begin{pmatrix}A&B\\B&A\end{pmatrix},\quad \Delta=\begin{pmatrix}1&0\\0&-1\end{pmatrix}, \tag{3}$$

with $A_{ai,bj}=(\varepsilon_a-\varepsilon_i)\delta_{ab}\delta_{ij}+G(e_{bj})_{ai}$ and $B_{ai,bj}=G(e_{jb})_{ai}$. The ground state is taken to be stable, meaning that $\Lambda$ is positive definite. The off-diagonal matrix with column $Z_K$ is $\xi_K$.

**Couplings.** For excited states $I\ne J$, put $\omega_{IJ}=\omega_J-\omega_I$. The transition density is $\gamma_{pq}=\langle I|E_{qp}|J\rangle$, where $E_{qp}$ is $a_q^\dagger a_p$ summed over spin. A one-electron matrix $V$ gives the coupling $\mathcal V_{IJ}=\operatorname{tr}(V\gamma)$. If the one-electron Hamiltonian is $h+\lambda V$, the off-diagonal Hellmann–Feynman theorem gives the derivative coupling $d_{IJ}=\langle I|\partial_\lambda J\rangle=\mathcal V_{IJ}/\omega_{IJ}$.

## Statement

Write $\mu=\xi_I^{\mathsf T}$ and $\nu=\xi_J$, and define

$$T=\eta(\mu\nu+\nu\mu),\qquad S=[G(T)+G_2(\mu,\nu),O]+[G(\mu),\nu]+[G(\nu),\mu], \tag{4}$$

with $P_{ai}=S_{ai}$ and $Q_{ai}=-S_{ia}$.

**(a) Transition density.** The double residue of the quadratic response (QR) gives a transition density with diagonal part $T$. Its off-diagonal part solves

$$(\Lambda-\omega_{IJ}\Delta)\begin{pmatrix}X^{IJ}\\Y^{IJ}\end{pmatrix}=-\begin{pmatrix}P\\Q\end{pmatrix}. \tag{5}$$

**(b) Poles.** The coupling is

$$\mathcal V^{\rm QR}_{IJ}=\operatorname{tr}(VT)-\sum_Kv_K\left[\frac{r_K}{\omega_K-\omega_{IJ}}+\frac{s_K}{\omega_K+\omega_{IJ}}\right], \tag{6}$$

where

$$v_K=\operatorname{tr}(V\xi_K),\qquad r_K=X^K\!\cdot P+Y^K\!\cdot Q,\qquad s_K=Y^K\!\cdot P+X^K\!\cdot Q.$$

For a nondegenerate $\omega_K$, the density diverges as $\omega_{IJ}\to\omega_K$ if $r_K\neq0$ there, and as $\omega_{IJ}\to-\omega_K$ if $s_K\ne0$ there. The coupling diverges with it if $v_K\neq0$. These poles are spurious, because a transition density between normalized states is bounded.

**(c) Pseudo-wavefunction coupling.** The pseudo-wavefunction (PW) route, defined in Step 6, amounts to setting $\omega_{IJ}=0$ on the left of (5), with $T$, $P$ and $Q$ unchanged:

$$\mathcal V^{\rm PW}_{IJ}=\operatorname{tr}(VT)-\sum_Kv_K\,\frac{r_K+s_K}{\omega_K}. \tag{7}$$

It is finite for a stable ground state.

**(d) Degeneracy.** The couplings (6) and (7) agree at $\omega_I=\omega_J$. The corresponding derivative couplings differ by an amount that stays finite as $\omega_{IJ}\to0$.

## Proof

### Step 1. The resolvent

Since $\Lambda$ is positive definite, $\Lambda^{-1/2}\Delta\Lambda^{-1/2}$ is real, symmetric and nonsingular. Problem (3) therefore has a complete set of $\Delta$-orthogonal eigenvectors with real, nonzero frequencies. Exchanging $X$ and $Y$ preserves $\Lambda$ and reverses the sign of $\Delta$. Each $Z_K$ thus has a partner $\bar Z_K=(Y^K,X^K)$ with frequency $-\omega_K$ and norm $-1$. It follows that

$$(\Lambda-\omega\Delta)^{-1}=\sum_K\left[\frac{Z_KZ_K^{\mathsf T}}{\omega_K-\omega}+\frac{\bar Z_K\bar Z_K^{\mathsf T}}{\omega_K+\omega}\right]. \tag{8}$$

Indeed, the right side maps $(\Lambda-\omega\Delta)Z_K=(\omega_K-\omega)\Delta Z_K$ back to $Z_K$, and it maps $(\Lambda-\omega\Delta)\bar Z_K=-(\omega_K+\omega)\Delta\bar Z_K$ back to $\bar Z_K$.

### Step 2. What the double residue measures

Take $W=2U\cos\omega t+2U'\cos\omega't$ with positive frequencies. Residues are taken for nondegenerate $\omega_I$ and $\omega_J$, with $|\omega_{IJ}|$ different from zero and from every $\omega_K$. The remaining cases are approached as limits.

In this step $|K\rangle$ and $\omega_K$ are the eigenstates and excitation energies of the many-electron Hamiltonian, with ground state $|0\rangle$. First-order perturbation theory gives $|K\rangle$ the amplitude $\langle K|U|0\rangle/(\omega-\omega_K)$ at the time dependence $e^{-i\omega t}$. The linear response of $\langle E_{qp}\rangle$ therefore has the pole

$$\frac{\langle0|E_{qp}|J\rangle\langle J|U|0\rangle}{\omega-\omega_J}. \tag{9}$$

Now consider the part of $\langle E_{qp}\rangle$ that is bilinear in $U,U'$ and varies as $e^{-i(\omega-\omega')t}$. It contains products of the ground state with a second-order amplitude, and products of two first-order amplitudes. Each term of a second-order amplitude is a first-order amplitude at one of the two frequencies, divided by $\pm(\omega-\omega')-\omega_K$, with $\omega_0=0$. That denominator is nonzero at $\omega=\omega_J$, $\omega'=\omega_I$, so such a term lacks one of the two poles. The double pole comes from the first-order bra and the first-order ket:

$$\frac{\langle0|U'|I\rangle\,\langle I|E_{qp}|J\rangle\,\langle J|U|0\rangle}{(\omega'-\omega_I)(\omega-\omega_J)}. \tag{10}$$

In TDHF and TDDFT, transition densities are defined by matching the poles of $2\rho_{pq}$ to (9) and (10).

### Step 3. First order

Insert $\rho=O+\delta\,e^{-i\omega t}+\dots$ in (1). Idempotency gives $O\delta+\delta O=\delta$, so $\delta$ is off-diagonal. The equation of motion gives

$$\omega\delta=L\delta+[U,O],\qquad L\delta\equiv[F_0,\delta]+[G(\delta),O].$$

If $\delta$ has the column $Z=(X,Y)$, the $ai$ elements of $L\delta$ are $AX+BY$ and its $ia$ elements are $-(BX+AY)$. Thus $L$ acts on columns as $\Delta\Lambda$. Multiplication by $\Delta$ gives

$$(\Lambda-\omega\Delta)Z=-(U_{ai},U_{ai}). \tag{11}$$

By (8), the pole of $\delta$ at $\omega_J$ is $\nu\operatorname{tr}(U\xi_J)/(\omega-\omega_J)$. Matching $2\delta$ to (9) fixes, up to the phase of the state,

$$\langle0|E_{qp}|J\rangle=\sqrt2\,(\xi_J)_{pq},\qquad \langle J|U|0\rangle=\sqrt2\operatorname{tr}(U\xi_J).$$

Since $\rho$ is Hermitian, its component at $e^{+i\omega't}$ has the pole $\mu\operatorname{tr}(U'\xi_I)/(\omega'-\omega_I)$. The two mode matrices satisfy $L\nu=\omega_J\nu$ and $L\mu=-\omega_I\mu$.

### Step 4. Second order: proof of (a)

Write the double pole of the component of $\rho$ at $e^{-i(\omega-\omega')t}$ as

$$\frac{\operatorname{tr}(U'\xi_I)\operatorname{tr}(U\xi_J)}{(\omega'-\omega_I)(\omega-\omega_J)}\;\gamma .$$

The factor 2 for spin equals the product of the two factors $\sqrt2$ in (10), so this $\gamma$ is the transition density.

Collect the double pole in both parts of (1). The commutators of $U$ or $U'$ with a first-order density have a single pole and drop out. What remains is

$$\gamma=O\gamma+\gamma O+\mu\nu+\nu\mu, \tag{12}$$

$$\omega_{IJ}\gamma=[F_0,\gamma]+[G(\gamma)+G_2(\mu,\nu),O]+[G(\mu),\nu]+[G(\nu),\mu]. \tag{13}$$

A product of two off-diagonal matrices is block diagonal. Equation (12) therefore leaves $\gamma^{\rm od}$ free and fixes the diagonal part as $T$. With the amplitudes arranged as virtual-by-occupied matrices, its blocks are

$$T_{\rm vv}=X^JX^{I\mathsf T}+Y^IY^{J\mathsf T},\qquad T_{\rm oo}=-X^{I\mathsf T}X^J-Y^{J\mathsf T}Y^I.$$

The diagonal part of (13) adds no condition. With braces for the anticommutator, the mode equations of Step 3 give

$$\omega_{IJ}T=\eta\big(\{L\mu,\nu\}+\{\mu,L\nu\}\big)=[F_0,T]+[G(\mu)^{\rm od},\nu]+[G(\nu)^{\rm od},\mu],$$

which is that diagonal part.

For the off-diagonal part, put $\gamma=T+\gamma^{\rm od}$ in (13). Since $[F_0,T]$ is block diagonal,

$$\omega_{IJ}\gamma^{\rm od}=L\gamma^{\rm od}+S^{\rm od}.$$

The column of $S^{\rm od}$ is $(P,-Q)$, and $L$ acts as $\Delta\Lambda$. Multiplying by $\Delta$ and rearranging gives (5).

### Step 5. The poles: proof of (b)

Applying (8) to (5) gives

$$\begin{pmatrix}X^{IJ}\\Y^{IJ}\end{pmatrix}=-\sum_K\left[\frac{r_K\,Z_K}{\omega_K-\omega_{IJ}}+\frac{s_K\,\bar Z_K}{\omega_K+\omega_{IJ}}\right]. \tag{14}$$

The off-diagonal contribution to $\operatorname{tr}(V\gamma)$ is the scalar product of this column with $(V_{ai},V_{ai})$. Both $Z_K$ and $\bar Z_K$ have the scalar product $v_K$ with that vector, which proves (6).

The eigenvectors are linearly independent and $T$ is finite, so no other term cancels a pole of (14) with nonzero numerator. On the other hand, each of the two spin terms of $E_{qp}$ has operator norm at most 1. For any normalized states,

$$|\langle I|E_{qp}|J\rangle|\le2.$$

Sufficiently close to the pole, (14) violates this bound. It is then not the transition density of any pair of normalized states.

### Step 6. The pseudo-wavefunction route: proof of (c)

This route treats the columns $Z_K$ as state vectors with metric $\Delta$. They are expressed in the self-consistent orbitals of $h+\lambda V$, which are carried along $\lambda$ without occupied–occupied or virtual–virtual rotation. The couplings are defined at $\lambda=0$ by

$$d^{\rm PW}_{IJ}=Z_I^{\mathsf T}\Delta\,\partial_\lambda Z_J,\qquad \mathcal V^{\rm PW}_{IJ}=\omega_{IJ}\,d^{\rm PW}_{IJ}.$$

Differentiate (3) for state $J$ and multiply by $Z_I^{\mathsf T}$. With $Z_I^{\mathsf T}\Lambda=\omega_IZ_I^{\mathsf T}\Delta$ and $Z_I^{\mathsf T}\Delta Z_J=0$, this gives

$$\mathcal V^{\rm PW}_{IJ}=Z_I^{\mathsf T}(\partial_\lambda\Lambda)Z_J.$$

To evaluate the derivative, write the bilinear form as a trace, which also holds in noncanonical orbitals:

$$Z_I^{\mathsf T}\Lambda Z_J=\operatorname{tr}(\mu\,\eta\,L\nu)=\operatorname{tr}(F_0T)+\operatorname{tr}[\mu\,G(\nu)]. \tag{15}$$

The orbitals rotate with a real, antisymmetric, off-diagonal generator $\kappa$, with elements $k_{ai}=\kappa_{ai}$. At fixed amplitudes, each of $O$, $\mu$, $\nu$ and $T$ changes at the rate given by its commutator with $\kappa$. The column of $\partial_\lambda O=[\kappa,O]$ is $(k,k)$, and the static case of (11) gives

$$\Lambda\,(k,k)=-(V_{ai},V_{ai}). \tag{16}$$

Furthermore, $F_0$ changes at the rate $V+G([\kappa,O])$, and $G(\nu)$ acquires the extra term $G_2([\kappa,O],\nu)$. Using the symmetry of $G$ and $G_2$, the derivative of (15) is

$$\begin{aligned}\mathcal V^{\rm PW}_{IJ}={}&\operatorname{tr}(VT)+\operatorname{tr}\big(F_0[\kappa,T]\big)+\operatorname{tr}\big([\kappa,O]\,(G(T)+G_2(\mu,\nu))\big)\\&+\operatorname{tr}\big([\kappa,\mu]\,G(\nu)\big)+\operatorname{tr}\big([\kappa,\nu]\,G(\mu)\big).\end{aligned}$$

The second term vanishes because $[\kappa,T]$ is off-diagonal and $F_0$ is block diagonal. The identity $\operatorname{tr}([\kappa,M]N)=-\operatorname{tr}(\kappa[N,M])$ combines the last three terms into $-\operatorname{tr}(\kappa S)=k\cdot(P+Q)$. By (16) and the symmetry of $\Lambda$,

$$\mathcal V^{\rm PW}_{IJ}=\operatorname{tr}(VT)-(V_{ai},V_{ai})^{\mathsf T}\Lambda^{-1}(P,Q).$$

This is the coupling obtained from (5) with $\Lambda$ in place of $\Lambda-\omega_{IJ}\Delta$. Equation (8) at $\omega=0$ turns it into (7), whose denominators are positive.

### Step 7. Degeneracy: proof of (d)

Subtracting (7) from (6) gives

$$\mathcal V^{\rm QR}_{IJ}-\mathcal V^{\rm PW}_{IJ}=-\omega_{IJ}\sum_K\frac{v_K}{\omega_K}\left[\frac{r_K}{\omega_K-\omega_{IJ}}-\frac{s_K}{\omega_K+\omega_{IJ}}\right]. \tag{17}$$

Let $\omega_{IJ}\to0$ along a path on which the amplitudes are continuous and $\Lambda$ stays positive definite, end point included. Then (17) vanishes in the limit. Dividing it by $\omega_{IJ}$ first gives

$$d^{\rm QR}_{IJ}-d^{\rm PW}_{IJ}\;\to\;-\sum_K\frac{v_K(r_K-s_K)}{\omega_K^2}.$$

The two derivative couplings thus share any term in $1/\omega_{IJ}$ and differ by a finite remainder.

## Illustration: TDHF for H₂ with three singlet excitations

Place the protons at $z=\pm R/2$. Each carries a minimal-basis Gaussian $e^{-\alpha r^2}$ and one added function $x\,e^{-\beta r^2}$, with $r$ measured from that proton. The exponents $\alpha=0.4$ and $\beta=1.0$ are assumed, and all numbers below belong to this model.

The normalized sums and differences (the function at $+R/2$ minus that at $-R/2$) are the orbitals $\sigma_g,\sigma_u,\pi_u,\pi_g$, numbered 0 to 3. They have four different pairs of parities under $x\to-x$ and $z\to-z$. Hence $F_0$ is diagonal for the configuration $\sigma_g^2$, which is self-consistent, and $A$ and $B$ are diagonal too. The excitations $0\to K$ give three singlets: $\Sigma_u^+$, $\Pi_u$ and $\Pi_g$ for $K=1,2,3$.

Equation (2) gives $\varepsilon_p=h_{pp}+2(00|pp)-(0p|0p)$, and (3) then yields

$$A_K=h_{KK}-h_{00}+(00|KK)-(00|00)+B_K,\qquad B_K=(0K|0K),$$

$$\omega_K=\sqrt{A_K^2-B_K^2},\qquad X_K=\sqrt{\frac{A_K+\omega_K}{2\omega_K}},\qquad Y_K=-\frac{B_KX_K}{A_K+\omega_K}.$$

The integrals follow in closed form from the Gaussian product theorem.

Choose $I=2$ and $J=3$. Then

$$\mu=X_2e_{02}+Y_2e_{20},\qquad \nu=X_3e_{30}+Y_3e_{03},\qquad T=X_2X_3e_{32}+Y_2Y_3e_{23}.$$

By parity, the source $(P,Q)$ lies in the $0\to1$ channel. With $m_1=(01|23)$, $m_2=(02|13)$ and $m_3=(03|12)$, equation (4) gives $P=G(T)_{10}+X_3G(\mu)_{13}+Y_2G(\nu)_{12}$, where

$$\begin{aligned}G(T)_{10}&=X_2X_3(2m_1-m_2)+Y_2Y_3(2m_1-m_3),\\G(\mu)_{13}&=X_2(2m_2-m_1)+Y_2(2m_2-m_3),\\G(\nu)_{12}&=X_3(2m_3-m_2)+Y_3(2m_3-m_1).\end{aligned}$$

Exchanging $X$ and $Y$ turns $S$ into $-S^{\mathsf T}$, and so turns $P$ into $Q$. Therefore

$$\begin{aligned}P&=X_2X_3(m_1+m_2)+Y_2Y_3(m_1+m_3)+Y_2X_3(m_2+m_3),\\Q&=Y_2Y_3(m_1+m_2)+X_2X_3(m_1+m_3)+X_2Y_3(m_2+m_3).\end{aligned}$$

Take $V=z$, so that the coupling is the transition dipole length. The nonzero orbital matrix elements are

$$t_s=z_{01}=\frac{R}{2\sqrt{1-e^{-\alpha R^2}}},\qquad t_p=z_{23}=\frac{R}{2\sqrt{1-e^{-\beta R^2}}}.$$

With $v_1=(X_1+Y_1)t_s$, equation (6) becomes

$$\mathcal V^{\rm QR}_{23}=(X_2X_3+Y_2Y_3)\,t_p-v_1\left[\frac{r_1}{\omega_1-\omega_{23}}+\frac{s_1}{\omega_1+\omega_{23}}\right],$$

and $\mathcal V_{23}^{\rm PW}$ follows by removing $\omega_{23}$ from both denominators. The orbital matrix of $z$ has the eigenvalues $\pm t_s$ and $\pm t_p$, with $t_s>t_p$ because $\alpha<\beta$. Any two normalized two-electron states in this basis therefore obey $|\mathcal V|\le2t_s$.

The resonance condition $\omega_3-\omega_2=\omega_1$ is met at $R_*=1.890$ bohr. At this distance, with energies in hartree:

| $K$ | State | $A_K$ | $B_K$ | $\omega_K$ | $X_K$ | $Y_K$ |
|---|---|---|---|---|---|---|
| 1 | $\Sigma_u^+$ | 0.5779 | 0.1530 | 0.5573 | 1.0092 | -0.1360 |
| 2 | $\Pi_u$ | 1.8783 | 0.1192 | 1.8745 | 1.0005 | -0.0318 |
| 3 | $\Pi_g$ | 2.4327 | 0.0692 | 2.4318 | 1.0001 | -0.0142 |

The integrals are $m_1=0.171$, $m_2=0.101$ and $m_3=0.0666$ hartree. They give $P=0.267$, $Q=0.235$ and $r_1=0.237$ hartree, while $v_1=0.946$ bohr. Both $r_1$ and $v_1$ are nonzero, so the pole is present. The detuning $\omega_1-\omega_{23}$ passes through zero with slope $g=0.317$ hartree per bohr, and the singular term is

$$\mathcal V^{\rm QR}_{23}\simeq\frac{C}{R-R_*},\qquad C=-\frac{v_1r_1}{g}=−0.708\ \text{bohr}^2.$$

At each distance in the next table $A_K>|B_K|$ for all three states, so the ground state is stable.

| $R$ (bohr) | $\omega_1-\omega_{23}$ (hartree) | $\mathcal V^{\rm QR}_{23}$ (bohr) | $\mathcal V^{\rm PW}_{23}$ (bohr) | Bound $2t_s$ (bohr) |
|---|---|---|---|---|
| 1.400 | -0.1246 | 2.21 | 0.266 | 1.90 |
| 1.790 | -0.0308 | 7.84 | 0.230 | 2.11 |
| 1.880 | -0.0032 | 71.53 | 0.217 | 2.16 |
| 1.900 | 0.0032 | -70.01 | 0.214 | 2.17 |
| 1.990 | 0.0323 | -6.33 | 0.199 | 2.23 |
| 2.400 | 0.1614 | -0.69 | 0.110 | 2.53 |

The quadratic-response coupling changes sign through the pole, and at $R_*\pm0.01$ bohr its magnitude exceeds the bound more than tenfold. The pseudo-wavefunction coupling stays finite through $R_*$ and lies within the bound at every tabulated distance.